\textbf{Student.} A boson mode of energy $\Omega$ is supposed to hold a sharp peak below $\Delta+\Omega$ in a superconductor, however deep the bare band state lies. Why can't a deep state escape?

\textbf{Lecturer.} Take $T=0$, isotropic coupling, one constant gap $\Delta$, and a wide particle--hole symmetric band with constant normal density of states. Let $\omega>0$ be the binding energy. A hole that emits a boson of energy $\nu$ ends at $\omega-\nu$, so
\begin{equation}
|\Sigma''(\omega)|=\pi\int d\nu\,\alpha^2F(\nu)\,N_s(\omega-\nu),\qquad
N_s(e)=\frac{e}{\sqrt{e^2-\Delta^2}}\ \ (e>\Delta),
\end{equation}
with $N_s=0$ for $e<\Delta$. Now comes the assumption to watch: the mode has a single energy, $\alpha^2F(\nu)=(\lambda\Omega/2)\,\delta(\nu-\Omega)$. Then
\begin{equation}
|\Sigma''(\omega)|=\frac{\pi\lambda\Omega}{2}\,N_s(\omega-\Omega),
\end{equation}
which diverges at the onset $\Delta+\Omega$.

\textbf{Student.} That is a scattering rate. Where is the peak?

\textbf{Lecturer.} As a further premise, leave out the anomalous self-energy and keep to poles above $\Delta$. For a bare binding energy $\xi>0$,
\begin{equation}
A(\omega)=\frac{1}{\pi}\,\frac{|\Sigma''|}{(\omega-\xi-\Sigma')^2+\Sigma''^2},\qquad
-\Sigma'(\omega)=\frac{2\omega}{\pi}\int_0^\infty\!dx\,\frac{|\Sigma''(x)|}{x^2-\omega^2},
\end{equation}
the second relation being Kramers--Kronig for $\omega$ below the onset. There $\omega-\Sigma'(\omega)$ rises steadily from zero, and it diverges at the onset. It therefore meets every $\xi$ once, where $\Sigma''=0$: an undamped peak. At the onset $A\le 1/(\pi|\Sigma''|)\to0$, the dip. Above it $A$ is positive and finally falls to zero, so it has a maximum, the hump.

\textbf{Student.} Then give the mode a spread. Averaging over a symmetric spread changes things at second order. Why worry?

\textbf{Lecturer.} Test that. Spread the same area $\lambda\Omega/2$ evenly over $\Omega-w<\nu<\Omega+w$, with $w<\Delta$ and $w<\Omega$. With $e=\omega-\Omega$ well above $\Delta$, the average of $N_s$ is $N_s+(w^2/6)N_s''$, a relative correction
\begin{equation}
\frac{w^2\Delta^2}{2(e^2-\Delta^2)^2}.
\end{equation}
You are right there, but this diverges as $e\to\Delta$. At the edge we must integrate first:
\begin{equation}
\langle N_s\rangle=\frac{\sqrt{(e+w)^2-\Delta^2}}{2w}\quad(\Delta-w<e<\Delta+w).
\end{equation}
The onset moves down to $\omega_0=\Delta+\Omega-w$ and starts from zero. Since $N_s$ decreases with energy, the average is largest at $e=\Delta+w$, where it equals $\sqrt{1+\Delta/w}$. The correction has turned a divergence into a finite maximum.

\textbf{Student.} Does the peak notice?

\textbf{Lecturer.} Yes, because $\Sigma'(\omega_0)$ is now finite. Put $E=\Delta\cosh u$ in the Kramers--Kronig integral for one boson energy $\nu$, and set $p=\nu-\omega_0$, $q=\nu+\omega_0$. The integral becomes
\begin{equation}
\int_0^\infty\!du\left[\frac{q}{\Delta\cosh u+q}-\frac{p}{\Delta\cosh u+p}\right]
=\frac{q\,\mathrm{arcosh}(q/\Delta)}{\sqrt{q^2-\Delta^2}}-\frac{p\arccos(p/\Delta)}{\sqrt{\Delta^2-p^2}} .
\end{equation}
Averaging over $\nu$ lets $p$ run from $-\Delta$ to $2w-\Delta$. The $p$ term integrates to $\sqrt{\Delta^2-p^2}\arccos(p/\Delta)+p$. Hence an undamped peak below $\omega_0$ requires $\xi<\xi_c$, with
\begin{equation}
\xi_c=\omega_0+\frac{\lambda\Omega}{2}\left[1+2\sqrt{\frac{\Delta}{w}-1}\,\arccos\sqrt{\frac{w}{\Delta}}+B\right],
\end{equation}
\begin{equation}
B=\frac{1}{2w}\int_{2\Omega+\Delta-2w}^{2\Omega+\Delta}\!dq\,\frac{q\,\mathrm{arcosh}(q/\Delta)}{\sqrt{q^2-\Delta^2}} .
\end{equation}
For small $w$ the middle term tends to $\pi\sqrt{\Delta/w}$ while $B$ stays finite. The limit $\xi_c$ goes to infinity as $w\to0$, which restores the confinement of every state.

\textbf{Student.} And for the MgB$_2$ sigma band?

\textbf{Lecturer.} Use a single-gap model of it, with assumed $\Delta=$ 7 meV, $\Omega=$ 70 meV, $\lambda=$ 1 and $w=$ 4 meV. At $e=3\Delta$ the second-order correction is 0.26\%. At the edge, the infinite factor becomes 1.66, and the onset drops from 77.0 to 73.0 meV.

\textbf{Student.} What remains of the change across $T_c$?

\textbf{Lecturer.} Close the gap in the same formula, leaving out thermal factors. The maximum of $\langle N_s\rangle$ becomes 1, so closing the gap lowers the largest scattering rate by a factor of 1.66, where the single-energy mode gave a divergence.

\textbf{Student.} So is my deep state still trapped?

\textbf{Lecturer.} In this model $\xi_c=$ 281 meV. Place a state at $\xi=$ 400 meV. The single-energy mode gives it an undamped peak below $\Delta+\Omega$; the spread mode gives it none below $\omega_0$. For $\xi<\xi_c$ the peak survives, followed by zero weight up to $\omega_0$ and a hump above.